The single-particle Bohr–Weisskopf formula

A nucleus whose magnetic moment is spread over a finite volume has a hyperfine constant A that differs from the value A₀ for a point dipole of the same moment. The Bohr–Weisskopf correction ε is defined by A = A₀(1 − ε). For one nucleon outside a spherical core, with orbital angular momentum L and total angular momentum I,

ε = α_S[⟨K_S⟩ + ζ(⟨K_S⟩ − ⟨K_L⟩)] + α_L⟨K_L⟩,   (1)

α_S = (g_S/g_I)(g_I − g_L)/(g_S − g_L),   α_L = 1 − α_S,   (2)

ζ = (2I − 1)/[4(I + 1)] for I = L + 1/2,
ζ = (2I + 3)/(4I) for I = L − 1/2.   (3)

Here g_S and g_L are the spin and orbital g factors of the nucleon, and g_I is the g factor of the nucleus. The functions K_S and K_L, defined in (11), are built from the electron wave function, and the brackets average them over the position of the nucleon.

1. At "one nucleon outside a spherical core": the premises

Units are SI, the electron has charge −e, and μ_N = eħ/(2m_p). Angular momenta are measured in units of ħ, and σ denotes the Pauli matrices. The electron is at distance r from the centre in the direction of the unit vector n. The nucleon is at distance R in the direction of the unit vector N, which makes the angle θ with the unit vector ẑ.

(a) One electron obeys the Dirac equation in the static, spherical potential energy V(r) of a nucleus at rest. The nuclear charge is extended, so that V(0) is finite. The electron has angular momentum j = 1/2.

(b) The core has no angular momentum and carries no current. The nucleon is a nonrelativistic point particle with spin s = σ/2. Its wave function is a radial factor u(R)/R times a normalised spin-angular function of definite L and I, with ∫₀^∞ u² dR = 1.

(c) In a magnetic field B with a divergence-free vector potential 𝒜, the nucleon has the interaction

H′ = −g_L(e/m_p) 𝒜·(−iħ∇) − g_S μ_N s·B.   (4)

The first term is the part of minimal coupling linear in 𝒜 for a charge g_L e, and the second is the energy of the spin moment. The factors g_L and g_S are constants, and the model contains no further nuclear current.

(d) The field in (4) is the magnetostatic field of the electron current, and H′ is treated in first order.

(e) The nuclear moment μ = g_I I μ_N is the expectation value of the z component of the moment in the state with projection M = I. We require g_I ≠ 0 and g_S ≠ g_L, and the radial integral G of (8) must not vanish.

2. At "hyperfine constant": why one expectation value is enough

First-order theory asks for H′ in the space of product states with nuclear projection M and electron projection m = ±1/2. Every operator on the two electron states is a combination of the unit operator and the three components of j. The coefficient of the unit operator is the average over m, and it vanishes because the two states carry opposite currents, as note 3 shows.

Since H′ is invariant under a joint rotation of electron and nucleus, the coefficient of j is a nuclear vector operator. By the Wigner–Eckart theorem it is proportional to I within the nuclear level. Hence H′ acts as A I·j, and the level of total angular momentum F is shifted by (A/2)[F(F + 1) − I(I + 1) − 3/4]. The levels F = I ± 1/2 are separated by A(I + 1/2).

The product state with M = I and m = 1/2 has the largest possible total projection, so it belongs to F = I + 1/2. Its energy shift is

W = AI/2.   (5)

All expectation values below are taken in this state.

3. At "electron wave function": the current

Let χ be the normalised spin-up spinor, for which χ†σχ = ẑ. The upper and lower components of an s₁/₂ state are written

ψ₁ = Pχ/(r√(4π)),   ψ₂ = −iQ(σ·n)χ/(r√(4π)),

with real P(r) and Q(r) and ∫₀^∞ (P² + Q²) dr = 1. With this phase convention, and with the rest energy included in E, the radial Dirac equations are

dP/dr = P/r + (E − V + m_e c²)Q/(ħc),
dQ/dr = −Q/r − (E − V − m_e c²)P/(ħc).   (6)

The electric current density is J = −ec(ψ₁†σψ₂ + ψ₂†σψ₁). The Pauli identity σ(σ·n) = n + i n×σ gives

ψ₁†σψ₂ = −i[PQ/(4πr²)](n + i n×ẑ).

When the complex conjugate is added, the radial term cancels and the second term doubles. Therefore

J = (ec/2π)(PQ/r²) ẑ×n.   (7)

The current circulates about the z axis. For spin down, χ†σχ = −ẑ and the current is reversed, as note 2 required.

In a p₁/₂ state the factor σ·n stands in the upper component instead of the lower one. Since (σ·n)σ = n − i n×σ, the current is (7) with the opposite sign and with the radial functions of that state. This sign multiplies A and A₀ alike, so the derivation of (1) covers both kinds of j = 1/2 state.

4. At A₀: what the reference value contains

The Biot–Savart law gives the field at the centre as (μ₀/4π)∫ (n×J)/r² d³r. By axial symmetry it points along z. The z component of n×(ẑ×n) is the squared sine of the electron's polar angle, whose integral over directions is 8π/3. The central field is thus

B₀ = μ₀ecG/(3π),   G = ∫₀^∞ (PQ/r²) dr.   (8)

For finite V(0), the regular solution of (6) starts as P ∝ r and Q ∝ r², so the integral converges at the origin. A point dipole has the energy −g_I I μ_N B₀, and (5) gives

A₀ = −2g_I μ_N B₀ = −2μ₀ec g_I μ_N G/(3π).   (9)

The functions P and Q in G belong to the extended charge. The effect of the charge distribution on the electron is therefore already in A₀, and ε measures the effect of spreading the magnetic moment at fixed P and Q.

The nonrelativistic limit checks the sign and the factor. There the first of equations (6) becomes Q = [ħ/(2m_e c)] r d(P/r)/dr. The integrand of G is then a total derivative, and G = −πħ|ψ(0)|²/(m_e c). With μ_B = eħ/(2m_e), equation (9) becomes the Fermi contact formula A₀ = (4/3)μ₀μ_B g_I μ_N|ψ(0)|².

5. At K_L: where the cube of r/R comes from

The vector potential of the electron at the nucleon is (μ₀/4π)∫ J/|RN − rn| d³r. Expand the inverse distance in Legendre polynomials of n·N. The components of ẑ×n are spherical harmonics of degree 1, so orthogonality removes all terms of other degree and leaves

∫ (ẑ×n)/|RN − rn| dΩ = (4π/3)(r_</r_>²) ẑ×N,

where r_< and r_> are the smaller and the larger of r and R. Inserting (7) gives

𝒜 = [μ₀ec/(6π)] (ẑ×N) ∫₀^∞ PQ (r_</r_>²) dr.

Introduce the weight

f(r) = PQ/(r²G),   ∫₀^∞ f dr = 1.   (10)

By (8), f dr is the fraction of the central field produced by the shell between r and r + dr. The product r²(r_</r_>²) equals R for r > R and R(r/R)³ for r < R, so

𝒜 = (B₀/2) R (ẑ×N) [∫_R^∞ f dr + ∫₀^R (r/R)³ f dr].

Now define

K_S(R) = ∫₀^R f dr,   K_L(R) = ∫₀^R [1 − (r/R)³] f dr.   (11)

The first integral in the square bracket is 1 − K_S, and the second is K_S − K_L. Their sum is 1 − K_L, and hence

𝒜 = (B₀/2)[1 − K_L(R)] R ẑ×N.   (12)

This potential is azimuthal and independent of the azimuth, so its divergence vanishes, as premise (c) demands. By Stokes' theorem the flux through the circle of fixed R and θ is πR² sin²θ B₀(1 − K_L). Thus K_L is the fractional loss of flux through an orbit, compared with a uniform field B₀.

6. At K_S − K_L: the field that acts on the spin

For any differentiable radial function φ(R), the product rule and N×(ẑ×N) = ẑ − N cos θ give

∇×[φ R ẑ×N] = 2φ ẑ + R(dφ/dR)(ẑ − N cos θ).

Put D = K_S − K_L. The integrand of K_L vanishes at the upper limit, so the derivative of K_L comes from the factor R⁻³ under the integral:

R dK_L/dR = 3∫₀^R (r/R)³ f dr = 3D.

With φ = 1 − K_L, the curl of (12) is B₀[(1 − K_L)ẑ − (3/2)D(ẑ − N cos θ)]. Substituting 1 − K_L = 1 − K_S + D separates it into two terms:

B = B₀[(1 − K_S)ẑ + (D/2)(3N cos θ − ẑ)].   (13)

The first term comes from the electron shells outside R, each of which produces at the nucleon the same field as at the centre. The second comes from the shells inside R, each of which produces a dipole field, proportional to (r/R)³. This dipole field averages to zero over the directions N. It nevertheless contributes to the energy when the spin density depends on direction, and that contribution is the asymmetry part of (1).

7. At the three terms: the energy of the nucleon

Insert (12) into the first term of (4). The triple product R(ẑ×N)·(−iħ∇) equals ħL_z, so the orbital interaction is −g_L μ_N B₀(1 − K_L)L_z. By premise (b), each expectation value factorises into a radial and a spin-angular average. The radial average is

⟨K⟩ = ∫₀^∞ u²(R) K(R) dR.

The orbital energy is therefore

W_L = −g_L μ_N B₀ ⟨L_z⟩(1 − ⟨K_L⟩).   (14)

For the spin term we need two spin-angular averages,

S = ⟨s_z⟩,   τ = ⟨cos θ (s·N)⟩.

Inserting (13) into the second term of (4) gives

W_S = −g_S μ_N B₀[S(1 − ⟨K_S⟩) + (3τ − S)⟨D⟩/2].

Define the asymmetry parameter by

ζ = (S − 3τ)/(2S).   (15)

Notes 8 and 9 show that S ≠ 0. With this definition,

W_S = −g_S μ_N B₀ S(1 − ⟨K_S⟩ − ζ⟨D⟩).   (16)

The sign in (15) is chosen so that a positive ζ⟨D⟩ adds to the loss ⟨K_S⟩.

8. At ζ for I = L + 1/2

Write ℓ = I − 1/2, so that here L = ℓ. The state with M = I needs the largest orbital projection together with spin up, and is therefore the single product Φ₊ = Y_ℓℓ χ, where Y_ℓℓ is the spherical harmonic of degree and order ℓ. It follows that S = 1/2. At fixed N the spin average of s·N is (cos θ)/2, so τ = ⟨cos²θ⟩/2.

With t = cos θ, the density |Y_ℓℓ|² is proportional to (1 − t²)^ℓ. Integration by parts between −1 and 1 gives

∫(1 − t²)^(ℓ+1) dt = 2(ℓ + 1)∫ t²(1 − t²)^ℓ dt.

Dividing by ∫(1 − t²)^ℓ dt turns this into 1 − ⟨t²⟩ = 2(ℓ + 1)⟨t²⟩. Hence ⟨cos²θ⟩ = 1/(2ℓ + 3) = 1/[2(I + 1)], and

S = 1/2,   τ = 1/[4(I + 1)].   (17)

Equation (15) now gives ζ = 1/2 − 3/[4(I + 1)] = (2I − 1)/[4(I + 1)], the first line of (3).

9. At ζ for I = L − 1/2: no new integral is needed

The operator σ·N is Hermitian, has square 1, commutes with the total angular momentum and is odd under inversion. The function Φ₋ = (σ·N)Φ₊ is therefore normalised, has the same I and M as Φ₊, and has the opposite parity. The two orbital angular momenta compatible with I are I − 1/2 and I + 1/2, and they differ in parity. So Φ₋ is the required state with L = I + 1/2, up to a phase.

The operator cos θ (s·N) commutes with σ·N, so τ has the same value as in (17). For S, the anticommutation rule of the Pauli matrices gives

(σ·N)σ_z(σ·N) = 2 cos θ (σ·N) − σ_z.

Half the average of this operator in Φ₊ is the value of S in Φ₋, namely 2τ − 1/2. Thus

S = −I/[2(I + 1)],   τ = 1/[4(I + 1)].   (18)

Equation (15) gives ζ = 1/2 + 3/(4I) = (2I + 3)/(4I), the second line of (3).

The two states have the same probability density, because (σ·N)² = 1. They differ in the direction of the local spin, which is ẑ in Φ₊ and 2N cos θ − ẑ in Φ₋. The parameter ζ therefore describes the asymmetry of the spin density. A p₁/₂ nucleon, for example, has a spherical probability density and yet has ζ = 2.

10. At α_S and α_L: what the weights are

In a uniform field, K_S and K_L are replaced by zero, and the sum of (14) and (16) must be −μB₀. This identifies the nuclear moment:

g_I I = g_S S + g_L⟨L_z⟩,   ⟨L_z⟩ = I − S.   (19)

The second relation expresses L_z + s_z = I in the state M = I. Define

α_S = g_S S/(g_I I),   α_L = g_L(I − S)/(g_I I).   (20)

These are the fractions of the moment carried by the spin and by the orbital motion. By (19) their sum is 1. They need not lie between 0 and 1: for I = L − 1/2 the spin projection S is negative, so α_S is negative whenever g_S and g_I have the same sign.

Equation (19) can be rearranged to S/I = (g_I − g_L)/(g_S − g_L). Putting this into (20) gives (2). With the values of S from (17) and (18), the same relation reads

g_I = g_L + (g_S − g_L)/(2I) for I = L + 1/2,
g_I = g_L − (g_S − g_L)/[2(I + 1)] for I = L − 1/2.   (21)

The three g factors in (2) are thus not independent. When g_I and g_L are prescribed, the derivation requires the g_S that satisfies (21).

11. At the complete formula: assembly and consequences

Add (14) and (16) and divide by the point-dipole energy −g_I I μ_N B₀. By (5) the quotient is A/A₀, and with (20) it is

A/A₀ = α_S(1 − ⟨K_S⟩ − ζ⟨D⟩) + α_L(1 − ⟨K_L⟩).

Since α_S + α_L = 1, this equals 1 − ε with ε given by (1). The formula is thereby proved under premises (a) to (e), with no expansion in the nuclear radius or in the strength of V. Its spin part is α_S⟨K_S⟩, its asymmetry part is α_S ζ⟨D⟩, and its orbital part is α_L⟨K_L⟩.

Eliminating α_L and K_S gives the equivalent form

ε = ⟨K_L⟩ + α_S(1 + ζ)⟨D⟩.   (22)

For L = 0, equations (21) and (3) give g_I = g_S and ζ = 0, so that α_S = 1 and ε = ⟨K_S⟩. If f is non-negative over the region occupied by the nucleon, (11) implies 0 ≤ ⟨K_L⟩ ≤ ⟨K_S⟩. A negative α_S then makes the second term of (22) negative or zero.

Near the origin f is proportional to r, by the behaviour of P and Q found in note 4. If f is replaced over the nucleon's orbit by this leading term, written 2br, then (11) gives K_S = bR² and K_L = (3/5)bR². In this approximation (1) becomes

ε ≈ b⟨R²⟩[α_S(1 + 2ζ/5) + 3α_L/5],   (23)

and the radial function of the nucleon enters through its mean square radius.

12. At the comparison of two isotopes: the differential anomaly

Take two isotopes with the same electronic state, and label their constants A₁, A₂, their nuclear g factors g₁, g₂, and likewise G and ε. By (9), each ratio A/g is a common constant times G(1 − ε). The nuclear spin has dropped out, so the two spins may differ. Writing G₁/G₂ = 1 + d, we obtain

Δ = A₁g₂/(A₂g₁) − 1 = (ε₂ − ε₁)/(1 − ε₂) + d(1 − ε₁)/(1 − ε₂).   (24)

To first order in ε₁, ε₂ and d, this is ε₂ − ε₁ + d. If the two charge distributions are the same, d = 0 and

Δ ≈ ε₂ − ε₁.

The remainder is then ε₂(ε₂ − ε₁)/(1 − ε₂), as subtraction from (24) shows. The order of the indices follows from the minus sign in A = A₀(1 − ε).

Suppose in addition that the two nuclei share L, I, u and g_L, and differ in g_S. Equation (20) gives α_S = 1 − g_L(1 − S/I)/g_I, and (22) then yields

ε₂ − ε₁ = g_L(1 − S/I)(1 + ζ)⟨D⟩(1/g₁ − 1/g₂).

Under these conditions the difference is linear in the difference of the reciprocal g factors, and it vanishes for g_L = 0.

13. At the numbers: ²⁰⁹Bi⁸²⁺ with an h₉/₂ proton

The ion has Z = 83 and one 1s electron. The proton has L = 5 and I = 9/2, so the case I = L − 1/2 applies and ζ = 2/3.

The nucleus is a model with assumed parameters, and the results below belong to this model. Its charge fills a uniform sphere of assumed radius R_N = 7 fm. The g factors are assumed to be g_L = 1 and g_I = 0.9. Equation (21) then requires g_S = 2.10, and (2) gives α_S = −0.212 and α_L = 1.212.

For the proton we assume the nodeless radial function

u(R) ∝ (R/R_N)^(L+1) [1 − (R/R_N)²] for R ≤ R_N,

with u = 0 outside. Its root mean square radius is 5.79 fm.

To solve (6), put x = r/R_N, ℰ = E/(m_e c²) and β = R_N m_e c/ħ, and let α without a subscript be the fine-structure constant. Inside the sphere V = −Zαħc(3 − x²)/(2R_N). Insert the series

P = Σ p_k x^(2k+1),   Q = Σ q_k x^(2k+2),   k = 0, 1, 2, …

With w± = (ℰ ± 1)β + 3Zα/2, comparison of equal powers of x gives

2k p_k = w₊ q_(k−1) − (Zα/2) q_(k−2),
(2k + 3) q_k = −w₋ p_k + (Zα/2) p_(k−1).

Coefficients with a negative index are zero. We start from p₀ = 1, keep terms through k = 7, and normalise at the end.

Outside the sphere V = −Zαħc/r. Define γ = √(1 − Z²α²), and express the energy through a parameter δ by

η = √((γ + δ)² + Z²α²),   ℰ = (γ + δ)/η,   ρ = 2Zαβx/η.

The substitution

P = C√(1 + ℰ) ρ^γ exp(−ρ/2)(F₁ + F₂),
Q = −C√(1 − ℰ) ρ^γ exp(−ρ/2)(F₁ − F₂),

with a constant C, turns (6) into

ρ dF₁/dρ − δF₁ − (η + 1)F₂ = 0,
ρ dF₂/dρ + (2γ + δ − ρ)F₂ + (η − 1)F₁ = 0.

Let U_a stand for Tricomi's confluent hypergeometric function U(a, 2γ + 1, ρ), which behaves as a power of ρ at infinity. It obeys the contiguous relations

ρ dU_a/dρ + aU_a = a(a − 2γ)U_(a+1),
ρ dU_a/dρ + (2γ + 1 − a − ρ)U_a = −U_(a−1).

Together with η² − 1 = δ(2γ + δ), these show that the decaying solution has F₁ = U_(−δ) and F₂ = (η − 1)U_(1−δ).

Continuity of Q/P at x = 1 fixes δ, and continuity of P fixes C. The value δ = 0 gives ℰ = γ, the 1s level of a point charge. The root that continues this level to the finite sphere is δ = 3.87 × 10⁻⁴, with ℰ = 0.79585.

Numerical integration of the normalised solution in (8) and (9) gives B₀ = −1.80 × 10⁷ T and A₀ = 1.024 eV. The averages of (11) over the proton are

⟨K_S⟩ = 2.33 %,   ⟨K_L⟩ = 1.46 %.

The three parts of (1) and their sum are

spin part, α_S⟨K_S⟩: -0.494 %
asymmetry part, α_S ζ(⟨K_S⟩ − ⟨K_L⟩): -0.124 %
orbital part, α_L⟨K_L⟩: 1.764 %
total, ε: 1.146 %

The spin moment opposes the total moment, so the spin and asymmetry parts are negative. The orbital part outweighs them, and ε is positive but smaller than ⟨K_L⟩, in agreement with (22). The leading-term approximation (23) gives the larger value 1.23 %.

The interval between the levels F = I + 1/2 and F = I − 1/2 is A(I + 1/2). In this model it is 5.119 eV for a point dipole. Spreading the moment over the h₉/₂ orbit lowers it by 58.7 meV, to 5.060 eV.